# Zero dilatation does not make a screw dislocation invisible to phonons: a program that tests the result

```python
"""Screw dislocation: zero dilatation, yet nonzero phonon scattering.

Result under test, for phonons travelling normal to a line held in place
(Born order):
  L -> SH:  sigma = b^2 k/(8 R^4) * [(al+be/2)^2
                    + (al+be(1+R^2)/2)^2/(R^2-1)]
  T -> SH:  sigma = (3/64) be^2 b^2 kappa
sigma: scattering width (cross-section per line length); b: Burgers length;
k, kappa: longitudinal and transverse wavenumbers; R = vL/vT;
al = (lam+B)/mu; be = 2+A/(2 mu); lam, mu: Lame constants;
A, B, C: Landau third-order constants. SH is polarized along the line (z).
T is transverse and polarized in the plane normal to the line.
Couplings are checked by differentiating the finite-strain energy, widths by
real-space integrals over cylindrical waves.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import jv

EX, EY, EZ = np.eye(3)


def energy(H, mat):
    lam, mu, A, B, C = mat
    E = (H + H.T + H.T @ H) / 2
    t1, t2, t3 = np.trace(E), np.trace(E @ E), np.trace(E @ E @ E)
    return lam*t1**2/2 + mu*t2 + A*t3/3 + B*t1*t2 + C*t1**3/3


def mixed_derivative(directions, mat, base=None, h=1e-4):
    """Mixed derivative of the energy along the given gradient matrices."""
    base = np.zeros((3, 3)) if base is None else base
    total = 0.0
    for signs in product((-1, 1), repeat=len(directions)):
        H = base + h*sum(s*d for s, d in zip(signs, directions))
        total += np.prod(signs)*energy(H, mat)
    return total / (2*h)**len(directions)


# Rough values in the regime of silicon; moduli in GPa.
c11, c12, c44 = 166.0, 64.0, 80.0
A_gpa, B_gpa, C_gpa = -350.0, -60.0, -110.0
density = 2330.0             # kg/m^3
lattice = 0.543              # nm
freq = 1e12                  # Hz
lines_cm2 = 1e10             # dislocations per cm^2
conductivity = 150.0         # W/(m K), rough, at 300 K
atom_mass = 28.0855*const.atomic_mass

lam_gpa = (c11 + 4*c12 - 2*c44)/5
mu_gpa = (c11 - c12 + 3*c44)/5
mat = tuple(x/mu_gpa for x in (lam_gpa, mu_gpa, A_gpa, B_gpa, C_gpa))
lam, mu, A, B, C = mat       # from here moduli are in units of mu
R = np.sqrt(lam + 2)
al, be = lam + B, 2 + A/2


def width_L(al, be):
    """L -> SH width divided by b^2 k."""
    return ((al + be/2)**2
            + (al + be*(1 + R**2)/2)**2/(R**2 - 1))/(8*R**4)


def pattern_L(th, al, be):
    return (np.sin(th)**2*(al + be*R*np.cos(th))**2
            / (8*np.pi*(1 + R**2 - 2*R*np.cos(th))**2))


def width_T(be):
    """T -> SH width divided by b^2 kappa."""
    return 3*be**2/64


# Dislocation field from its displacement: tangential gradient, no trace.
def screw_uz(x, y):
    return np.arctan2(y, x)/(2*np.pi)


x0, y0, step = 0.8, 0.5, 1e-5
grad = np.array([
    (screw_uz(x0+step, y0) - screw_uz(x0-step, y0))/(2*step),
    (screw_uz(x0, y0+step) - screw_uz(x0, y0-step))/(2*step), 0.0])
assert np.allclose(grad, np.array([-y0, x0, 0])/(2*np.pi*(x0**2+y0**2)),
                   atol=1e-8)
field = np.outer(EZ, grad)
dilatation = np.trace(field)
shear_size = np.linalg.norm((field + field.T)/2)
assert abs(dilatation) < 1e-12 and shear_size > 0.1

# Cubic couplings for arbitrary in-plane directions.
n = np.array([np.cos(0.4), np.sin(0.4), 0])
m = np.array([np.cos(1.7), np.sin(1.7), 0])
p = np.cross(EZ, n)
g = np.array([0.7, -0.3, 0])
H_screw, H_out = np.outer(EZ, g), np.outer(EZ, m)
H_L, H_T = np.outer(n, n), np.outer(p, n)
coupling_L = mixed_derivative((H_screw, H_L, H_out), mat)
coupling_T = mixed_derivative((H_screw, H_T, H_out), mat)
assert abs(coupling_L - (al*(g@m) + be*(n@g)*(n@m))) < 1e-6
assert abs(coupling_T - be/2*((p@g)*(n@m) + (p@m)*(n@g))) < 1e-6
# C is irrelevant; special A and B switch both conversions off.
other_C = (lam, mu, A, B, C + 3)
special = (lam, mu, -4*mu, -lam, C)
for H_in, ref in ((H_L, coupling_L), (H_T, coupling_T)):
    trio = (H_screw, H_in, H_out)
    assert abs(mixed_derivative(trio, other_C) - ref) < 1e-6
    assert abs(mixed_derivative(trio, special)) < 1e-6
    assert abs(ref) > 1e-3

# Incident L or T waves exert no force of order b on the line, unlike SH waves.
# They still modulate its self-energy, a force of order b^2. A free line has
# inertia of order b^2 too, so it would re-radiate at the same order in b as the
# Born term. The widths here therefore hold only for a line held in place.
for e in (EX, EY):
    probe = np.outer(EZ, e)
    assert abs(mixed_derivative((probe, H_L), mat)) < 1e-6
    assert abs(mixed_derivative((probe, H_T), mat)) < 1e-6
assert abs(mixed_derivative((np.outer(EZ, EY), H_out), mat)) > 0.1


# Frequency shift in uniform shear, from the full acoustic tensor.
def frequency_L(direction, strain):
    Q = np.array([[mixed_derivative((np.outer(e, direction),
                                    np.outer(f, direction)), mat, strain)
                   for f in np.eye(3)] for e in np.eye(3)])
    return np.sqrt(np.linalg.eigvalsh((Q + Q.T)/2)[-1])


def shift_slope(direction, s=1e-4):
    shear = s*(np.outer(EX, EZ) + np.outer(EZ, EX))
    return ((frequency_L(direction, shear) - frequency_L(direction, -shear))
            / (2*s*frequency_L(direction, 0*shear)))


oblique_slope = shift_slope((EX + EZ)/np.sqrt(2))
assert abs(oblique_slope - (lam + 3 + A + 2*B)/(lam + 2)) < 1e-4
assert abs(shift_slope(EX)) < 1e-4

# Cylindrical-wave integrals. Unit length is 1/(incident wavenumber), b = 1.
# Two smooth outer cutoffs are combined to cancel the 1/radius tail.
# Omitted orders enter the angular pattern linearly and fall as R**(-order),
# so the pattern needs more orders than the total width does.
N_MAX, N_LOW, DR, R_CUT = 24, 12, 0.02, 500.0
radius = (np.arange(int(2*R_CUT/DR)) + 0.5)*DR


def taper(x):
    y = np.clip((x - 0.3)/0.7, 0, 1)
    return np.cos(np.pi*y/2)**2


outer_weight = 2*taper(radius/(2*R_CUT)) - taper(radius/R_CUT)


@lru_cache(maxsize=None)
def bessel_table(ratio):
    return [jv(i, ratio*radius) for i in range(N_MAX + 2)]


def bessel(order, ratio):
    value = bessel_table(ratio)[abs(order)]
    return -value if order < 0 and order % 2 else value


def bessel_slope(order, ratio):
    return ratio*(bessel(order-1, ratio) - bessel(order+1, ratio))/2


def partial_amplitudes(H0, ratio, longitudinal, core=0.0):
    """SH source amplitudes; H0 is the local field with b/(2 pi r) removed."""
    T = np.array([[[mixed_derivative((H0, np.outer(ek, el),
                                     np.outer(EZ, ej)), mat)
                    for el in (EX, EY)] for ek in (EX, EY)]
                  for ej in (EX, EY)])
    weight = DR*outer_weight*(radius > core)
    result = []
    for order in range(-N_MAX, N_MAX + 1):
        J, dJ = bessel(order, 1.0), bessel_slope(order, 1.0)
        rr = -dJ/radius - (1 - order**2/radius**2)*J
        rt = 1j*order*(dJ/radius - J/radius**2)
        tt = dJ/radius - order**2*J/radius**2
        wave = [[rr, rt], [rt, tt]]
        if not longitudinal:
            wave = [[-rt, -tt], [rr, rt]]
        out = [bessel_slope(order, ratio),
               -1j*order*bessel(order, ratio)/radius]
        integrand = sum(T[j, a, c]*out[j]*wave[a][c]
                        for j, a, c in product(range(2), repeat=3))
        result.append(-1j**order/1j*np.sum(weight*integrand))
    return np.array(result)


def summed_width(s, ratio):
    return np.sum(abs(s)**2)/(4*ratio**2)


H_full = np.outer(EZ, EY)
H_strain, H_rot = (H_full + H_full.T)/2, (H_full - H_full.T)/2
s_L = partial_amplitudes(H_full, R, True)
s_T = partial_amplitudes(H_full, 1.0, False)
numeric_L, numeric_T = summed_width(s_L, R), summed_width(s_T, 1.0)
assert abs(numeric_L/width_L(al, be) - 1) < 1e-3
assert abs(numeric_T/width_T(be) - 1) < 1e-3
strain_ab, rot_ab = (lam/2 + B, 1.5 + A/2), (lam/2, 0.5)
numeric_strain = summed_width(partial_amplitudes(H_strain, R, True), R)
numeric_rot = summed_width(partial_amplitudes(H_rot, R, True), R)
assert abs(numeric_strain/width_L(*strain_ab) - 1) < 1e-3
assert abs(numeric_rot/width_L(*rot_ab) - 1) < 1e-3
drop = N_MAX - N_LOW
order_shift = summed_width(s_L[drop:-drop], R)/numeric_L - 1

# Angular patterns and their integral.
orders = np.arange(-N_MAX, N_MAX + 1)
for th in (0.3, 0.9, 1.6, 2.5):
    phases = (-1j)**orders*np.exp(1j*orders*th)
    got_L = abs(np.sum(phases*s_L))**2/(8*np.pi*R**2)
    got_T = abs(np.sum(phases*s_T))**2/(8*np.pi)
    want_T = be**2*(1 + 2*np.cos(th))**2/(128*np.pi)
    # Tolerance relative to total width: finite grid and outer radius.
    assert abs(got_L - pattern_L(th, al, be)) < 3e-3*numeric_L
    assert abs(got_T - want_T) < 3e-3*numeric_T
integral = 2*quad(pattern_L, 0, np.pi, args=(al, be))[0]
assert abs(integral/width_L(al, be) - 1) < 1e-8
angles = np.linspace(0, np.pi, 20001)
peak = np.degrees(angles[np.argmax(pattern_L(angles, al, be))])

# Dimensional example.
b = lattice/np.sqrt(2)
vT = np.sqrt(mu_gpa*1e9/density)
vL = R*vT
omega = 2*np.pi*freq
k, kappa = omega/vL*1e-9, omega/vT*1e-9       # 1/nm
sig_L, sig_T = b**2*k*width_L(al, be), b**2*kappa*width_T(be)
lines_nm2 = lines_cm2*1e-14
rate_L = lines_nm2*sig_L*vL*1e9
rate_T = lines_nm2*sig_T*vT*1e9
mfp_L, mfp_T = (1e-6/(lines_nm2*s) for s in (sig_L, sig_T))

# Intrinsic scattering inferred from conductivity: Debye, tau = a/omega^2.
n_atoms = density/atom_mass
v_debye = (3/(vL**-3 + 2*vT**-3))**(1/3)
w_debye = v_debye*(6*np.pi**2*n_atoms)**(1/3)
tau_const = conductivity*w_debye**2/(3*n_atoms*const.k*v_debye**2)


def conductivity_part(x):
    w = x*w_debye
    states = 3*w**2/(2*np.pi**2*v_debye**3)
    return const.k*states*v_debye**2*tau_const/w**2/3*w_debye


assert abs(quad(conductivity_part, 0, 1)[0]/conductivity - 1) < 1e-8
rate_intrinsic = omega**2/tau_const

# Scales of some neglected effects. The squared gradient is not the relative
# second-order correction: a cancellation reduces the first-order width, and
# second order does not share it. A rough second-order estimate for L, cut off
# at r=b, is about a third of the L width and depends strongly on the cutoff.
core_L = summed_width(partial_amplitudes(H_full, R, True, b*k), R)
core_T = summed_width(partial_amplitudes(H_full, 1.0, False, b*kappa), 1.0)
half = kappa*b/2


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("c11 (rough)", c11, "GPa")
show("c12 (rough)", c12, "GPa")
show("c44 (rough)", c44, "GPa")
show("lambda, isotropic average", lam_gpa, "GPa")
show("mu, isotropic average", mu_gpa, "GPa")
show("A (rough)", A_gpa, "GPa")
show("B (rough)", B_gpa, "GPa")
show("C (rough)", C_gpa, "GPa")
show("mass density", density, "kg/m^3")
show("lattice constant", lattice, "nm")
show("Burgers length b", b, "nm")
show("frequency", freq/1e12, "THz")
show("phonon energy", const.h*freq/const.e, "eV")
show("vL", vL, "m/s")
show("vT", vT, "m/s")
show("R = vL/vT", R)
show("alpha", al)
show("beta", be)
show("k", k, "1/nm")
show("kappa", kappa, "1/nm")
show("L wavelength", 2*np.pi/k, "nm")
show("shear strain at r = 1/k", b*k/(4*np.pi))
show("oblique L shift per unit shear strain", oblique_slope)
show("L width/(b^2 k), closed form", width_L(al, be), "", ".6f")
show("L width/(b^2 k), wave integrals", numeric_L, "", ".6f")
show(f"L width change, orders {N_MAX} to {N_LOW}",
     100*order_shift, "%", ".2g")
show("T width/(b^2 kappa), closed form", width_T(be), "", ".6f")
show("T width/(b^2 kappa), wave integrals", numeric_T, "", ".6f")
show("L width/(b^2 k), strain only", width_L(*strain_ab))
show("L width/(b^2 k), rotation only", width_L(*rot_ab))
show("L width/(b^2 k), A=B=0", width_L(lam, 2.0))
show("angle of strongest SH emission from L", peak, "deg", ".1f")
show("L width", sig_L, "nm")
show("T width", sig_T, "nm")
show("dislocation density", lines_cm2, "1/cm^2")
show("L dislocation rate", rate_L, "1/s")
show("T dislocation rate", rate_T, "1/s")
show("L dislocation mean free path", mfp_L, "mm")
show("T dislocation mean free path", mfp_T, "mm")
show("thermal conductivity at 300 K (rough)", conductivity, "W/(m K)")
show("Debye-average speed", v_debye, "m/s")
show("Debye angular frequency", w_debye, "rad/s")
show("intrinsic rate at 300 K (estimate)", rate_intrinsic, "1/s", ".2g")
show("intrinsic/L dislocation rate", rate_intrinsic/rate_L, "", ".2g")
show("density for equal L rates", lines_cm2*rate_intrinsic/rate_L,
     "1/cm^2", ".2g")
show("L width change, core r<b removed", 100*(core_L/numeric_L-1), "%", ".2g")
show("T width change, core r<b removed", 100*(core_T/numeric_T-1), "%", ".2g")
show("squared gradient (kappa b/2pi)^2", (kappa*b/(2*np.pi))**2, "", ".2g")
show("lattice slowing of SH, chain estimate",
     100*(1-np.sin(half)/half), "%", ".2g")
show("SH speed shift, k along [001]",
     100*(np.sqrt(c44/mu_gpa)-1), "%", ".2g")
show("SH speed shift, k along [1-10]",
     100*(np.sqrt((c11-c12)/2/mu_gpa)-1), "%", ".2g")
for factor in (0.9, 1.1):
    be_new = 2 + factor*A/2
    show(f"L width factor, A times {factor}",
         width_L(al, be_new)/width_L(al, be), "", ".3g")
    show(f"T width factor, A times {factor}",
         width_T(be_new)/width_T(be), "", ".3g")
print("tests ok")
```

Output:

```
c11 (rough): 166 GPa
c12 (rough): 64 GPa
c44 (rough): 80 GPa
lambda, isotropic average: 52.4 GPa
mu, isotropic average: 68.4 GPa
A (rough): -350 GPa
B (rough): -60 GPa
C (rough): -110 GPa
mass density: 2330 kg/m^3
lattice constant: 0.543 nm
Burgers length b: 0.384 nm
frequency: 1 THz
phonon energy: 0.004136 eV
vL: 9011 m/s
vT: 5418 m/s
R = vL/vT: 1.663
alpha: -0.1111
beta: -0.5585
k: 0.6973 1/nm
kappa: 1.16 1/nm
L wavelength: 9.011 nm
shear strain at r = 1/k: 0.0213
oblique L shift per unit shear strain: -1.123
L width/(b^2 k), closed form: 0.014996
L width/(b^2 k), wave integrals: 0.014996
L width change, orders 24 to 12: -0.0011 %
T width/(b^2 kappa), closed form: 0.014620
T width/(b^2 kappa), wave integrals: 0.014620
L width/(b^2 k), strain only: 0.07434
L width/(b^2 k), rotation only: 0.02278
L width/(b^2 k), A=B=0: 0.241
angle of strongest SH emission from L: 23.9 deg
L width: 0.001542 nm
T width: 0.0025 nm
dislocation density: 1e+10 1/cm^2
L dislocation rate: 1.389e+06 1/s
T dislocation rate: 1.354e+06 1/s
L dislocation mean free path: 6.487 mm
T dislocation mean free path: 4.001 mm
thermal conductivity at 300 K (rough): 150 W/(m K)
Debye-average speed: 5993 m/s
Debye angular frequency: 8.603e+13 rad/s
intrinsic rate at 300 K (estimate): 2.6e+09 1/s
intrinsic/L dislocation rate: 1.9e+03
density for equal L rates: 1.9e+13 1/cm^2
L width change, core r<b removed: -3.7 %
T width change, core r<b removed: -6 %
squared gradient (kappa b/2pi)^2: 0.005
lattice slowing of SH, chain estimate: 0.82 %
SH speed shift, k along [001]: 8.1 %
SH speed shift, k along [1-10]: -14 %
L width factor, A times 0.9: 0.361
T width factor, A times 0.9: 0.294
L width factor, A times 1.1: 1.96
T width factor, A times 1.1: 2.13
tests ok
```
